# Oxygen-limited copper corrosion: the diffusion ceiling and its first correction: test program

```python
"""Oxygen-limited corrosion of copper in air-saturated water.

Result under test:
    v = (4/z) * Omega * c / (delta/D + 1/k)
with the ceiling (4/z) * Omega * D * c / delta for a fast surface reaction.
v: recession speed; z: charge of the copper ion; Omega: volume per Cu atom;
c: bulk O2 number density; D: O2 diffusivity; delta: stagnant layer thickness;
k: first-order rate constant of O2 consumption at the surface.
Lengths are in angstrom, times in seconds, energies in eV.
Material inputs are rough room-temperature values.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp

# Inputs
oxygen_density = 1.5e-7       # 1/angstrom^3
diffusivity = 2.0e11          # angstrom^2/s
layer = 1.0e6                 # angstrom
lattice = 3.6                 # angstrom, fcc copper
atom_volume = lattice**3 / 4
temperature = 298.15          # K


def oxygen_flux(thickness, rate_constant=np.inf):
    """O2 molecules per angstrom^2 per second."""
    return oxygen_density / (thickness / diffusivity + 1 / rate_constant)


def recession(flux, ion_charge):
    """Surface speed in angstrom/s."""
    return 4 / ion_charge * atom_volume * flux


# Stoichiometry from conservation of Cu, O, H and charge
def copper_per_oxygen(ion_charge):
    # Columns: Cu, O2, H+, copper ion, H2O; products carry a minus sign
    balance = sp.Matrix([
        [1, 0, 0, -1, 0],
        [0, 2, 0, 0, -1],
        [0, 0, 1, 0, -2],
        [0, 0, 1, -ion_charge, 0],
    ])
    solutions = balance.nullspace()
    assert len(solutions) == 1
    return float(solutions[0][0] / solutions[0][1])


copper_ratio = {z: copper_per_oxygen(z) for z in (1, 2)}
for z, ratio in copper_ratio.items():
    assert abs(ratio - 4 / z) < 1e-12

# Diffusion by finite volumes, surface at the left and bulk at the right
cells = 300
width = layer / cells


def diffusion_system(rate_constant):
    inner = diffusivity / width
    surface = 1 / (width / (2 * diffusivity) + 1 / rate_constant)
    bulk = 2 * diffusivity / width
    matrix = np.zeros((cells, cells))
    for i in range(cells - 1):
        matrix[i, i] -= inner
        matrix[i + 1, i + 1] -= inner
        matrix[i, i + 1] += inner
        matrix[i + 1, i] += inner
    matrix[0, 0] -= surface
    matrix[-1, -1] -= bulk
    source = np.zeros(cells)
    source[-1] = bulk * oxygen_density
    return matrix / width, source / width, surface


transfer_speed = diffusivity / layer
for reduced_rate in (0.01, 1.0, 100.0, np.inf):
    k_surface = reduced_rate * transfer_speed
    matrix, source, surface = diffusion_system(k_surface)
    steady = np.linalg.solve(matrix, -source)
    numerical_flux = surface * steady[0]
    assert np.isclose(numerical_flux, oxygen_flux(layer, k_surface),
                      rtol=1e-7)

# Relaxation of an initially uniform layer, perfectly absorbing surface
matrix, source, surface = diffusion_system(np.inf)
steady = np.linalg.solve(matrix, -source)
rates, modes = np.linalg.eigh(matrix)
relaxation = layer**2 / (np.pi**2 * diffusivity)
assert np.isclose(-1 / rates.max(), relaxation, rtol=1e-3)
start = modes.T @ (np.full(cells, oxygen_density) - steady)
limit_flux = oxygen_flux(layer)
transient = {}
for multiple in (1, 5):
    profile = steady + modes @ (np.exp(rates * multiple * relaxation) * start)
    transient[multiple] = surface * profile[0] / limit_flux
    series = 1 + 2 * sum(np.exp(-m**2 * multiple) for m in range(1, 20))
    # Tolerance covers the second-order error of the finite grid
    assert np.isclose(transient[multiple], series, rtol=1e-3)

# Main results and an independent calculation in SI units
electron_flux = 4 * limit_flux
speed_two = recession(limit_flux, 2)
speed_one = recession(limit_flux, 1)
current = electron_flux * const.e / 1e-16 * 1e6       # microampere/cm^2
to_mm_year = const.angstrom * 1e3 * const.Julian_year
faraday = const.e * const.N_A
molar_oxygen = oxygen_density * 1e30 / const.N_A      # mol/m^3
current_si = 4 * faraday * (diffusivity * 1e-20) * molar_oxygen / (layer * 1e-10)
assert np.isclose(current, current_si * 100, rtol=1e-10)
molar_mass, mass_density = 0.0635, 9.0e3             # kg/mol, kg/m^3
for z, speed in ((2, speed_two), (1, speed_one)):
    speed_si = molar_mass * current_si / (z * faraday * mass_density)
    # Tolerance covers rounding of the lattice parameter and mass density
    assert np.isclose(speed * 1e-10, speed_si, rtol=0.03)

# Energy released per electron for Cu -> Cu2+ with either oxidant
thermal = const.k * temperature / const.e
copper_energy, oxygen_energy = 0.34, 1.23             # eV per electron
acidity, copper_activity = 1e-7, 1e-6
oxygen_pressure, hydrogen_pressure = 0.21, 1e-6       # bar
copper_half = copper_energy + thermal / 2 * np.log(copper_activity)
oxygen_half = oxygen_energy + thermal / 4 * np.log(
    oxygen_pressure * acidity**4)
hydrogen_half = thermal / 2 * np.log(acidity**2 / hydrogen_pressure)
oxygen_drive = oxygen_half - copper_half
hydrogen_drive = hydrogen_half - copper_half
# Mass action gives the dissolved copper activity at equilibrium
equilibrium_hydrogen = (np.exp(-2 * copper_energy / thermal)
                        * acidity**2 / hydrogen_pressure)
equilibrium_oxygen = np.sqrt(
    np.exp(4 * (oxygen_energy - copper_energy) / thermal)
    * oxygen_pressure * acidity**4)
assert equilibrium_hydrogen < copper_activity < equilibrium_oxygen
assert hydrogen_drive < 0 < oxygen_drive
for drive, activity in ((hydrogen_drive, equilibrium_hydrogen),
                        (oxygen_drive, equilibrium_oxygen)):
    assert np.isclose(drive, thermal / 2 * np.log(activity / copper_activity))

# Closed stirred water column: integrate oxygen fraction and metal loss
column = 1.0e10                                      # angstrom
depletion_time = column * layer / diffusivity
column_loss = 2 * atom_volume * oxygen_density * column


def closed_column(time, state):
    fraction = state[0]
    flux = diffusivity * oxygen_density * fraction / layer
    return [-flux / (oxygen_density * column),
            copper_ratio[2] * atom_volume * flux]


history = solve_ivp(closed_column, (0, 20 * depletion_time), [1.0, 0.0],
                    method="DOP853", rtol=1e-9, atol=1e-10)
assert history.success
assert np.isclose(history.y[1, -1], column_loss, rtol=1e-6)
one_time = solve_ivp(closed_column, (0, depletion_time), [1.0, 0.0],
                     method="DOP853", rtol=1e-9, atol=1e-10)
assert one_time.success
assert np.isclose(one_time.y[0, -1], np.exp(-1), rtol=1e-6)
assert speed_two * relaxation < lattice / np.sqrt(2)

# Output
print(f"O2 number density (rough input): {oxygen_density:.1e} 1/angstrom^3")
print(f"O2 diffusivity (rough input): {diffusivity:.1e} angstrom^2/s")
print(f"Layer thickness: {layer:.1e} angstrom")
print(f"Cu lattice parameter (rough input): {lattice:.1f} angstrom")
print(f"Volume per Cu atom: {atom_volume:.2f} angstrom^3")
print(f"Temperature: {temperature:.2f} K")
print(f"Thermal energy: {thermal:.4f} eV")
print(f"Cu2+/Cu standard energy (rough input): {copper_energy:.2f} eV/electron")
print(f"O2/H2O standard energy (rough input): {oxygen_energy:.2f} eV/electron")
print("H+/H2 standard energy (reference zero): 0 eV/electron")
print(f"H+ activity: {acidity:.1e} (dimensionless)")
print(f"Cu2+ activity: {copper_activity:.1e} (dimensionless)")
print(f"O2 pressure: {oxygen_pressure:.2f} bar")
print(f"H2 pressure: {hydrogen_pressure:.1e} bar")
print(f"Energy released, O2 as oxidant: {oxygen_drive:.2f} eV/electron")
print(f"Energy released, H+ as oxidant: {hydrogen_drive:.2f} eV/electron")
print(f"Cu2+ equilibrium activity with H+/H2: {equilibrium_hydrogen:.0e}")
print(f"Cu atoms removed per O2, Cu2+ product: {copper_ratio[2]:.0f}")
print(f"Cu atoms removed per O2, Cu+ product: {copper_ratio[1]:.0f}")
print(f"Limiting O2 flux: {limit_flux:.3f} molecules/(angstrom^2 s)")
print(f"Limiting electron flux: {electron_flux:.3f} electrons/(angstrom^2 s)")
print(f"Limiting current density: {current:.0f} microampere/cm^2")
print(f"Recession speed, Cu2+ product: {speed_two:.2f} angstrom/s")
print(f"Recession speed, Cu2+ product: {speed_two * to_mm_year:.1f} mm/year")
print(f"Recession speed, Cu+ product: {speed_one:.2f} angstrom/s")
print(f"Recession speed, Cu+ product: {speed_one * to_mm_year:.1f} mm/year")
for factor in (0.5, 2.0):
    changed_speed = recession(oxygen_flux(factor * layer), 2)
    print(f"Cu2+ speed, layer {factor * layer:.1e} angstrom: "
          f"{changed_speed:.2f} angstrom/s")
print(f"Diffusive transfer speed D/delta: {transfer_speed:.1e} angstrom/s")
for reduced_rate in (100.0, 1.0, 0.01):
    k_surface = reduced_rate * transfer_speed
    slow_speed = recession(oxygen_flux(layer, k_surface), 2)
    print(f"k*delta/D = {reduced_rate:g}: Cu2+ speed {slow_speed:.4f} "
          f"angstrom/s, fraction of ceiling {slow_speed / speed_two:.4f}")
print(f"Relaxation time tau: {relaxation:.2f} s")
for multiple in (1, 5):
    print(f"Flux / steady flux after {multiple} tau: {transient[multiple]:.3f}")
print(f"Cu2+ recession at steady speed during tau: "
      f"{speed_two * relaxation:.2f} angstrom")
print(f"Closed water column height: {column:.1e} angstrom")
print(f"Closed column oxygen decay time: {depletion_time:.1e} s")
print(f"Maximum Cu2+ metal loss in closed column: {column_loss:.2e} angstrom")
print("checks complete")
```

Printed output:

```
O2 number density (rough input): 1.5e-07 1/angstrom^3
O2 diffusivity (rough input): 2.0e+11 angstrom^2/s
Layer thickness: 1.0e+06 angstrom
Cu lattice parameter (rough input): 3.6 angstrom
Volume per Cu atom: 11.66 angstrom^3
Temperature: 298.15 K
Thermal energy: 0.0257 eV
Cu2+/Cu standard energy (rough input): 0.34 eV/electron
O2/H2O standard energy (rough input): 1.23 eV/electron
H+/H2 standard energy (reference zero): 0 eV/electron
H+ activity: 1.0e-07 (dimensionless)
Cu2+ activity: 1.0e-06 (dimensionless)
O2 pressure: 0.21 bar
H2 pressure: 1.0e-06 bar
Energy released, O2 as oxidant: 0.64 eV/electron
Energy released, H+ as oxidant: -0.40 eV/electron
Cu2+ equilibrium activity with H+/H2: 3e-20
Cu atoms removed per O2, Cu2+ product: 2
Cu atoms removed per O2, Cu+ product: 4
Limiting O2 flux: 0.030 molecules/(angstrom^2 s)
Limiting electron flux: 0.120 electrons/(angstrom^2 s)
Limiting current density: 192 microampere/cm^2
Recession speed, Cu2+ product: 0.70 angstrom/s
Recession speed, Cu2+ product: 2.2 mm/year
Recession speed, Cu+ product: 1.40 angstrom/s
Recession speed, Cu+ product: 4.4 mm/year
Cu2+ speed, layer 5.0e+05 angstrom: 1.40 angstrom/s
Cu2+ speed, layer 2.0e+06 angstrom: 0.35 angstrom/s
Diffusive transfer speed D/delta: 2.0e+05 angstrom/s
k*delta/D = 100: Cu2+ speed 0.6929 angstrom/s, fraction of ceiling 0.9901
k*delta/D = 1: Cu2+ speed 0.3499 angstrom/s, fraction of ceiling 0.5000
k*delta/D = 0.01: Cu2+ speed 0.0069 angstrom/s, fraction of ceiling 0.0099
Relaxation time tau: 0.51 s
Flux / steady flux after 1 tau: 1.773
Flux / steady flux after 5 tau: 1.013
Cu2+ recession at steady speed during tau: 0.35 angstrom
Closed water column height: 1.0e+10 angstrom
Closed column oxygen decay time: 5.0e+04 s
Maximum Cu2+ metal loss in closed column: 3.50e+04 angstrom
checks complete
```
